# Strain-Induced Electric-Field Gradient at a Nucleus in a Cubic Crystal: a program that tests the result

```python
"""
Result under test: at a nuclear site of symmetry Td, O or Oh, to first order,
    V_zz = S11 * [eps_zz - (eps_xx + eps_yy)/2],   V_xy = 2*S44*eps_xy,
V   : traceless electric-field gradient (second derivatives of the potential)
eps : symmetric tensor strain;  x, y, z : cube axes
S11, S44 : gradient-elastic coefficients;  R14 : V_xy per field along z
Q   : nuclear quadrupole moment (an area; the charge e is written separately)
The quantum test system is AlH4(-), RHF/6-31G*, with hydrogens moved affinely.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
EFG_UNIT = HARTREE / BOHR**2          # atomic unit of V in V/angstrom^2
I3 = np.eye(3)
TETRA = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def point_charge_efg(charges, positions):
    """Field gradient at the origin, atomic units."""
    r = np.linalg.norm(positions, axis=1)
    outer = 3 * np.einsum("pi,pj->pij", positions, positions)
    tensors = outer - r[:, None, None]**2 * I3
    return np.einsum("p,pij->ij", charges / r**5, tensors)


# ---------- symmetry: invariant fourth-rank tensors from group generators ----------
def invariant_tensors(generators, traceless):
    one = np.eye(81)
    grid = one.reshape(3, 3, 3, 3, 81)
    rows = [grid.transpose(1, 0, 2, 3, 4).reshape(81, 81) - one,
            grid.transpose(0, 1, 3, 2, 4).reshape(81, 81) - one]
    for g in generators:
        rows.append(np.kron(np.kron(g, g), np.kron(g, g)) - one)
    if traceless:
        rows.append(np.einsum("iiklm->klm", grid).reshape(9, 81))
    _, sing, vh = np.linalg.svd(np.vstack(rows))
    return vh[sing < 1e-10].reshape(-1, 3, 3, 3, 3)


C3 = np.array([[0, 0, 1], [1, 0, 0], [0, 1, 0]], float)
S4 = np.array([[0, 1, 0], [-1, 0, 0], [0, 0, -1]], float)
C4 = -S4
C2 = np.diag([-1.0, -1.0, 1.0])
counts = {}
for name, gens in {"Td": [C3, S4], "O": [C3, C4], "Oh": [C3, C4, -I3],
                   "T": [C3, C2], "Th": [C3, C2, -I3]}.items():
    free = invariant_tensors(gens, False)
    bound = invariant_tensors(gens, True)
    counts[name] = (len(free), len(bound))
    if name in ("Td", "O", "Oh"):
        for s in bound:
            expected = s[2, 2, 2, 2] * np.diag([-0.5, -0.5, 1.0])
            assert np.allclose(s[2, 2], expected, atol=1e-10)
    else:
        assert max(abs(s[2, 2, 0, 0] - s[2, 2, 1, 1]) for s in bound) > 1e-3
assert counts["Td"] == counts["O"] == counts["Oh"] == (3, 2)
assert counts["T"] == counts["Th"] == (4, 3)


# A Th arrangement whose charges depend on the distance to a partner site.
def th_model_vzz(strain):
    positions, charges = [], []
    for shift in range(3):
        for s1 in (1, -1):
            for s2 in (1, -1):
                site = np.roll([0.0, s1 * 1.0, s2 * 0.3], shift)
                partner = np.roll([0.0, s1 * 1.0, -s2 * 0.3], shift)
                distance = np.linalg.norm((I3 + strain) @ (site - partner))
                positions.append((I3 + strain) @ site)
                charges.append(distance / 0.6)
    return point_charge_efg(np.array(charges), np.array(positions))[2, 2]


step = 1e-4
in_plane = np.diag([1.0, -1.0, 0.0])
th_extra = (th_model_vzz(step * in_plane) - th_model_vzz(-step * in_plane)) / (2 * step)
assert abs(th_model_vzz(0 * I3)) < 1e-10 and abs(th_extra) > 0.1

# ---------- point-charge tetrahedron ----------
bond_gaas = 2.4                      # angstrom, rough
radius = bond_gaas / BOHR
uni_z = np.diag([0.0, 0.0, 1.0])
pc = [point_charge_efg(np.ones(4), radius * TETRA @ (I3 + s * step * uni_z))[2, 2]
      for s in (1, -1)]
s11_pc_numeric = (pc[0] - pc[1]) / (2 * step)
s11_pc = 16 / (3 * radius**3)
assert abs(s11_pc_numeric / s11_pc - 1) < 1e-5

# ---------- quantum test: AlH4(-) ----------
BOND = 1.65                          # angstrom, chosen round value


def cluster_efg(deform, field=0.0, stretch=1.0):
    """V at Al, raw electronic trace and electron density at Al (atomic units)."""
    pos = BOND * TETRA @ deform.T
    pos[0] *= stretch
    atoms = [["Al", (0.0, 0.0, 0.0)]] + [["H", tuple(p)] for p in pos]
    mol = gto.M(atom=atoms, unit="Angstrom", charge=-1, basis="6-31g*", verbose=0)
    mf = scf.RHF(mol)
    core = mf.get_hcore() + field * mol.intor("int1e_r", comp=3)[2]
    mf.get_hcore = lambda *args: core
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 100
    mf.kernel()
    assert mf.converged
    dm, nao = mf.make_rdm1(), mol.nao
    with mol.with_rinv_origin(np.zeros(3)):
        ints = (mol.intor("int1e_ipiprinv", comp=9)
                + mol.intor("int1e_iprinvip", comp=9)).reshape(3, 3, nao, nao)
    ints = ints + ints.transpose(0, 1, 3, 2)
    raw = np.einsum("ijab,ba->ij", ints, dm)
    ao = mol.eval_gto("GTOval", np.zeros((1, 3)))[0]
    electronic = -(raw - np.trace(raw) / 3 * I3)
    nuclear = point_charge_efg(np.ones(4), mol.atom_coords()[1:])
    return electronic + nuclear, np.trace(raw), ao @ dm @ ao


H_STRAIN = 0.004


def strain_derivative(gradient):
    plus = cluster_efg(I3 + H_STRAIN * gradient)[0]
    minus = cluster_efg(I3 - H_STRAIN * gradient)[0]
    return (plus - minus) / (2 * H_STRAIN)


v_ref, raw_trace, density = cluster_efg(I3)
assert np.max(np.abs(v_ref)) < 1e-5
assert abs(raw_trace / (-4 * np.pi * density) - 1) < 1e-6      # Poisson equation

s11 = strain_derivative(uni_z)[2, 2]
s12 = strain_derivative(np.diag([1.0, 0.0, 0.0]))[2, 2]
shear_xy = np.array([[0, 0.5, 0], [0.5, 0, 0], [0, 0, 0]])
s44 = strain_derivative(shear_xy)[0, 1]
assert abs(s12 + s11 / 2) < 3e-3 * abs(s11)

general = np.array([[0.7, 0.2, -0.3], [0.2, -0.5, 0.4], [-0.3, 0.4, 0.6]])
rotation = np.array([[0, 0.3, -0.2], [-0.3, 0, 0.5], [0.2, -0.5, 0]])


def linear_efg(strain, c11, c44):
    diagonal = np.diag(strain)
    v = 2 * c44 * (strain - np.diag(diagonal))
    for i in range(3):
        others = diagonal.sum() - diagonal[i]
        v[i, i] = c11 * (diagonal[i] - others / 2)
    return v


v_general = strain_derivative(general + rotation)
v_predicted = linear_efg(general, s11, s44)
general_error = np.max(np.abs(v_general - v_predicted)) / np.max(np.abs(v_predicted))
assert general_error < 3e-3          # finite-difference error of third order in strain

# Uniform field along z: only V_xy may respond linearly.
f0 = 0.002
v_field = (cluster_efg(I3, f0)[0] - cluster_efg(I3, -f0)[0]) / (2 * f0)
r14 = v_field[0, 1]
assert abs(r14) > 1e-2
assert np.max(np.abs(v_field - r14 * np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]))) \
    < 3e-3 * abs(r14) + 1e-4

# One bond longer by 5 percent: threefold axis forbids diagonal elements.
v_bond = cluster_efg(I3, stretch=1.05)[0]
assert np.max(np.abs(np.diag(v_bond))) < 1e-5 + 1e-3 * abs(v_bond[0, 1])


# ---------- nuclear splitting for I = 3/2 from a p3/2 charge distribution ----------
def splitting(v, q):
    """Zero-field splitting: energy if v is in V/area and q in the same area."""
    return abs(q) / 2 * np.sqrt(2 / 3 * np.trace(v @ v))


u, wu = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
uu, pp = np.meshgrid(u, phi, indexing="ij")
weight = (wu[:, None] * np.ones(16) / 32).ravel()
n = np.array([np.sqrt(1 - uu**2) * np.cos(pp), np.sqrt(1 - uu**2) * np.sin(pp), uu])
n = n.reshape(3, -1)
quad = 3 * np.einsum("ip,jp->ijp", n, n) - I3[:, :, None]
q_op = 3 * np.einsum("p,ap,bp,ijp->ijab", weight, n, n, quad)
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
spin_orbit = sum(np.kron(-1j * levi[k], pauli[k] / 2) for k in range(3))
values, vectors = np.linalg.eigh(spin_orbit)
p32 = vectors[:, values > 0]
assert p32.shape[1] == 4
top = np.array([1, 1j, 0]) / np.sqrt(2)
q_model = (top.conj() @ q_op[2, 2] @ top).real
v_test = general - np.trace(general) / 3 * I3
h_quad = np.kron(np.einsum("ij,ijab->ab", v_test, q_op) / 6, np.eye(2))
levels = np.linalg.eigvalsh(p32.conj().T @ h_quad @ p32)
assert np.allclose(levels[[0, 2]], levels[[1, 3]], atol=1e-12)
assert abs((levels[3] - levels[0]) / splitting(v_test, q_model) - 1) < 1e-10
principal = sorted(np.linalg.eigvalsh(v_test), key=abs)
eta_test = abs((principal[0] - principal[1]) / principal[2])
assert abs(abs(q_model * principal[2]) / 2 * np.sqrt(1 + eta_test**2 / 3)
           / (levels[3] - levels[0]) - 1) < 1e-10

# ---------- worked example: As nucleus in a flat InGaAs dot ----------
S11_AS = 240.0                       # V/angstrom^2, rough typical value
Q_AS = 0.3e-8                        # angstrom^2, rough (0.3 barn)
eps_dot = np.diag([-0.011, -0.009, 0.009])
v_dot = linear_efg(eps_dot, S11_AS, 0.0)
d = np.diag(v_dot)
eta = abs((d[0] - d[1]) / d[2])
e_split = splitting(v_dot, Q_AS)
to_mhz = const.e / const.h * 1e-6

# Neglected effects, cluster ratios scaled to the As coefficient.
scale = S11_AS / abs(s11 * EFG_UNIT)
v_full = cluster_efg(I3 + eps_dot)[0][2, 2]
v_lin = linear_efg(eps_dot, s11, s44)[2, 2]
nonlinear = v_full / v_lin - 1
EDGE_SHEAR, FIELD_MV_CM = 0.002, 0.1
field_v_ang = FIELD_MV_CM * 1e8 * 1e-10
v_xz = 2 * s44 * EFG_UNIT * scale * EDGE_SHEAR
v_xy = r14 / BOHR * scale * field_v_ang
v_alloy = v_bond[0, 1] * EFG_UNIT * scale


def with_offdiagonal(xy=0.0, xz=0.0, yz=0.0):
    extra = np.array([[0, xy, xz], [xy, 0, yz], [xz, yz, 0]])
    return splitting(v_dot + extra, Q_AS)


print("SYMMETRY: independent coefficients (before, after zero trace)")
for name, pair in counts.items():
    print(f"  group {name}: {pair[0]}, {pair[1]}")
print(f"Th model, V_zz per strain eps_xx=-eps_yy: {th_extra:.3f} (model units)")
print("POINT CHARGES")
print(f"  bond length (rough GaAs): {bond_gaas:.2f} angstrom")
print(f"  S11 for four charges +e: {s11_pc * EFG_UNIT:.2f} V/angstrom^2")
print(f"  rough As S11 divided by this: {S11_AS / (s11_pc * EFG_UNIT):.0f}")
print("AlH4(-), RHF/6-31G*")
print(f"  Al-H bond length: {BOND:.2f} angstrom")
print(f"  raw trace/(-4 pi density) at Al: {raw_trace / (-4 * np.pi * density):.8f}")
print(f"  S11: {s11 * EFG_UNIT:.2f} V/angstrom^2")
print(f"  S12: {s12 * EFG_UNIT:.2f} V/angstrom^2")
print(f"  S12/S11: {s12 / s11:.5f}")
print(f"  S44: {s44 * EFG_UNIT:.2f} V/angstrom^2")
print(f"  general strain + rotation, largest relative error: {general_error:.1e}")
print(f"  R14, clamped nuclei: {r14 / BOHR:.3f} 1/angstrom")
print(f"  linear V_zz per field along z: {v_field[2, 2] / BOHR:.1e} 1/angstrom")
print(f"  one bond +5%: V_xy = {v_bond[0, 1] * EFG_UNIT:.3f} V/angstrom^2")
print(f"  one bond +5%: V_zz = {v_bond[2, 2] * EFG_UNIT:.1e} V/angstrom^2")
print("As NUCLEUS IN A DOT")
print(f"  S11 (rough input): {S11_AS:.0f} V/angstrom^2")
print(f"  Q (rough input): {Q_AS:.1e} angstrom^2")
print("  strain xx, yy, zz: " + ", ".join(f"{100 * x:.2f}" for x in np.diag(eps_dot)) + " %")
print(f"  strain bracket for V_zz: {100 * d[2] / S11_AS:.2f} %")
print(f"  V_xx, V_yy, V_zz: {d[0]:.3f}, {d[1]:.3f}, {d[2]:.3f} V/angstrom^2")
print(f"  V_zz converted: {d[2] * 1e20:.3e} V/m^2")
print(f"  asymmetry eta: {eta:.4f}")
print(f"  splitting: {e_split:.4e} eV")
print(f"  splitting converted: {e_split * to_mhz:.3f} MHz")
print("NEGLECTED EFFECTS (ratios from AlH4(-), scaled to As)")
print(f"  scale factor: {scale:.3f}")
print(f"  nonlinear change of V_zz at the dot strain: {100 * nonlinear:.2f} %")
print(f"  edge shear eps_xz {100 * EDGE_SHEAR:.1f} %: V_xz = {v_xz:.3f} V/angstrom^2")
print(f"    splitting with it: {with_offdiagonal(xz=v_xz):.4e} eV")
print(f"  field {FIELD_MV_CM:.1f} MV/cm: V_xy = {v_xy:.4f} V/angstrom^2")
print(f"    splitting with it: {with_offdiagonal(xy=v_xy):.4e} eV")
print(f"  one bond +5%: V_xy = V_xz = V_yz = {v_alloy:.3f} V/angstrom^2")
print(f"    splitting with it: {with_offdiagonal(v_alloy, v_alloy, v_alloy):.4e} eV")
print(f"  thermal energy at 4 K: {const.k * 4 / const.e:.2e} eV")
print("finished without a failed check")
```

It prints:

```
SYMMETRY: independent coefficients (before, after zero trace)
  group Td: 3, 2
  group O: 3, 2
  group Oh: 3, 2
  group T: 4, 3
  group Th: 4, 3
Th model, V_zz per strain eps_xx=-eps_yy: 9.674 (model units)
POINT CHARGES
  bond length (rough GaAs): 2.40 angstrom
  S11 for four charges +e: 5.56 V/angstrom^2
  rough As S11 divided by this: 43
AlH4(-), RHF/6-31G*
  Al-H bond length: 1.65 angstrom
  raw trace/(-4 pi density) at Al: 1.00000000
  S11: -67.68 V/angstrom^2
  S12: 33.84 V/angstrom^2
  S12/S11: -0.50000
  S44: 92.32 V/angstrom^2
  general strain + rotation, largest relative error: 3.9e-05
  R14, clamped nuclei: -15.294 1/angstrom
  linear V_zz per field along z: 0.0e+00 1/angstrom
  one bond +5%: V_xy = 3.728 V/angstrom^2
  one bond +5%: V_zz = -8.8e-11 V/angstrom^2
As NUCLEUS IN A DOT
  S11 (rough input): 240 V/angstrom^2
  Q (rough input): 3.0e-09 angstrom^2
  strain xx, yy, zz: -1.10, -0.90, 0.90 %
  strain bracket for V_zz: 1.90 %
  V_xx, V_yy, V_zz: -2.640, -1.920, 4.560 V/angstrom^2
  V_zz converted: 4.560e+20 V/m^2
  asymmetry eta: 0.1579
  splitting: 6.8684e-09 eV
  splitting converted: 1.661 MHz
NEGLECTED EFFECTS (ratios from AlH4(-), scaled to As)
  scale factor: 3.546
  nonlinear change of V_zz at the dot strain: 0.39 %
  edge shear eps_xz 0.2 %: V_xz = 1.310 V/angstrom^2
    splitting with it: 7.2332e-09 eV
  field 0.1 MV/cm: V_xy = -0.0542 V/angstrom^2
    splitting with it: 6.8690e-09 eV
  one bond +5%: V_xy = V_xz = V_yz = 13.219 V/angstrom^2
    splitting with it: 4.0247e-08 eV
  thermal energy at 4 K: 3.45e-04 eV
finished without a failed check
```
